# Uphill dopant flow driven by a self-interstitial gradient

## The fact to be explained

In the example treated below, an acceptor in a silicon-like crystal is most concentrated at the surface and falls off with depth. At a depth of 10 nm its concentration is $8.19\times10^{18}\ \mathrm{cm^{-3}}$, with more dopant on the surface side and less on the deep side. The calculated net flux there is $8.4\times10^{11}\ \mathrm{cm^{-2}\,s^{-1}}$, directed towards the surface. The dopant is flowing from where there is less of it to where there is more.

Nothing is wrong with Fick's law. It has to be applied to the species that moves, and that species is not the dopant atom on its lattice site.

## What moves, and what is assumed

Let $C(x)$ be the concentration of substitutional acceptors A⁻. They stay in place until they bind a self-interstitial I. The bound pair AI migrates and later dissociates, leaving the dopant on a new site. Depth $x$ increases into the crystal, and a positive flux $J$ points towards larger $x$.

Consider first a neutral pair, formed by

$$\mathrm{A^-+I^0+h^+\rightleftharpoons AI^0},$$

where $\mathrm{h^+}$ is a hole. In local equilibrium, forward and backward reactions balance at every point, even though concentrations differ from point to point. For dilute species and nondegenerate holes, mass action gives the pair concentration

$$M=K\,C\,C_I\,\frac{p}{n_i}.\tag{1}$$

Here $C_I$ is the concentration of neutral interstitials, $p$ that of holes, $n_i$ the intrinsic carrier density and $K$ a constant at fixed temperature. The interstitial supersaturation is

$$S=\frac{C_I}{C_I^{eq}}.$$

Because $C_I$ counts neutral interstitials, $C_I^{eq}$ does not depend on the Fermi level and is uniform in a crystal without stress gradients.

## Differentiating the pair concentration

A neutral pair feels no electric force, so its flux is $J=-D_P\,\partial_xM$, with $D_P$ the pair diffusivity. Insert (1) with $C_I=C_I^{eq}S$ and collect the constants in

$$D^*=D_P\,K\,C_I^{eq}.$$

Then

$$J=-D^*\,\partial_x\!\left(C\,\frac{p}{n_i}\,S\right).\tag{2}$$

The product rule gives three terms:

$$J=-D^*\left[\frac{p}{n_i}S\,\partial_xC+\frac{p}{n_i}C\,\partial_xS+\frac{C\,S}{n_i}\,\partial_xp\right].$$

Taking the common factor $C(p/n_i)S$ outside turns each derivative into a logarithmic one:

$$J=-D^*C\,\frac{p}{n_i}\,S\;\partial_x\ln(C\,p\,S).\tag{3}$$

For $S=1$ and $p=n_i$ this is $J=-D^*\partial_xC$, so $D^*$ is the ordinary dopant diffusivity under equilibrium, intrinsic conditions.

The intrinsic limit, $C\ll n_i$ and hence $p\simeq n_i$, shows the mechanism most simply:

$$J=-D^*\left(S\,\partial_xC+C\,\partial_xS\right).\tag{4}$$

The first term is Fick's law with a diffusivity enhanced by $S$. The second is present even when the dopant is uniform. Where interstitials are plentiful a larger fraction of the dopants is mobile at any moment, so more pairs cross any given plane from the interstitial-rich side than from the other side. If $\partial_xS$ and $\partial_xC$ have opposite signs, the two terms compete.

## Charged pairs

The driving force in (3) does not depend on the pair being neutral. Let the pair have charge $z$ in units of the elementary charge $q$. Its formation from A⁻ and I⁰ consumes $z+1$ holes, so

$$M_z=K_z\,C\,C_I\left(\frac{p}{n_i}\right)^{z+1}.$$

Let $\phi$ be the electrostatic potential and $u=q\phi/kT$. Diffusion and drift together give

$$J_z=-D_z\left(\partial_xM_z+z\,M_z\,\partial_xu\right)=-D_zM_z\left(\partial_x\ln M_z+z\,\partial_xu\right).$$

If the holes are in equilibrium, their Fermi level is flat and $p=n_ie^{-u}$, hence $\partial_xu=-\partial_x\ln p$. Therefore

$$\partial_x\ln M_z+z\,\partial_xu=\partial_x\ln C+\partial_x\ln S+(z+1)\,\partial_x\ln p-z\,\partial_x\ln p=\partial_x\ln(C\,p\,S).$$

The $z$-dependent parts cancel. When several charge states coexist, their fluxes add to

$$J=-\Big(\sum_zD_zM_z\Big)\,\partial_x\ln(C\,p\,S).$$

The positive prefactor depends on the charge states, but the direction of flow does not. As a test, pairs with $z=-1,0,1$ were made to hop 0.01 nm at a time, with jump rates biased by the potential. At depths of 10 and 60 nm in the example's profile, the hopping flux agreed with the formula to within one part in $10^4$.

## How steep the interstitial gradient must be

The hole concentration follows the dopant. On length scales well above the screening length the crystal is neutral. With electron density $n_i^2/p$ this means $p-n_i^2/p=C$. Multiplying by $p$ gives $p^2-Cp-n_i^2=0$, whose positive root is

$$p=\frac C2+\sqrt{\frac{C^2}{4}+n_i^2}=\frac{C+R}{2},\qquad R=\sqrt{C^2+4n_i^2}.$$

Since $dR/dC=C/R$,

$$\frac{dp}{dC}=\frac12\left(1+\frac CR\right)=\frac{R+C}{2R}=\frac pR,\qquad\text{so}\qquad\frac{d\ln p}{d\ln C}=\frac CR.$$

The dopant and hole parts of the driving force then combine into

$$\partial_x\ln(C\,p)=h\,\partial_x\ln C,\qquad h=1+\frac{C}{\sqrt{C^2+4n_i^2}}.\tag{5}$$

The factor $h$ rises from 1 for $C\ll n_i$ towards 2 for $C\gg n_i$. It expresses the built-in field, which helps the acceptor to spread.

Write $a=\partial_x\ln C$ and $s=\partial_x\ln S$. From (3) and (5), $J$ has the sign of $-(ha+s)$. Flow is uphill when $J$ has the same sign as $\partial_xC$, that is, the sign of $a$. For $a>0$ this requires $ha+s<0$, or $s<-ha$. For $a<0$ it requires $s>-ha=h|a|$. Both cases are contained in

$$\frac sa<-h.\tag{6}$$

So the interstitial gradient must oppose the dopant gradient, and its logarithmic slope must be more than $h$ times as large. An opposing but weaker gradient slows the downhill flow without reversing it. A heavily doped region needs up to twice the logarithmic slope that an intrinsic one needs.

A measured profile may count all dopants, $C_T=C+M$. For neutral pairs let $r=M/C$. Since $\partial_xM=M(ha+s)$,

$$\partial_xC_T=C\left[a+r(ha+s)\right].$$

For $a>0$, uphill flow in $C_T$ requires $ha+s<0$ and also $a+r(ha+s)>0$. Dividing by $a$ gives

$$-\left(h+\frac1r\right)<\frac sa<-h,$$

and the same interval follows for $a<0$. The left-hand limit says that if the pairs are numerous enough, their own gradient decides the slope of the total. In the example $r=1.6\times10^{-7}$, so $1/r$ is about $6\times10^6$ and this limit has no practical effect.

## Why thermodynamics permits it

The electrochemical potential of an acceptor is, up to a constant, $\mu_A=kT\ln C-q\phi$. Since $-q\phi=kT\ln(p/n_i)$, its gradient is $kT\,\partial_x\ln(Cp)$. For interstitials $\partial_x\mu_I=kT\,\partial_x\ln S$. For neutral pairs, equation (3) becomes

$$J=-\frac{D_PM}{kT}\,\partial_x(\mu_A+\mu_I).$$

The free energy dissipated by pair migration, per unit volume and time, is

$$-J\,\partial_x(\mu_A+\mu_I)=\frac{kT\,J^2}{D_PM}\ge0.$$

During uphill flow the dopant part, $-J\,\partial_x\mu_A$, is negative: free energy is stored in the dopant distribution. The interstitial part is positive and larger. Each pair carries a dopant up and an interstitial down, and the second releases more than the first requires.

## The example

The parameters are round numbers. The surface holds $S=1$, and a source at 100 nm holds $S=100$. If interstitials diffuse steadily between them without loss, $S$ is linear:

$$S=1+gx,\qquad g=\frac{100-1}{100\ \mathrm{nm}}=0.99\ \mathrm{nm^{-1}}.$$

The dopant profile is $C=10^{19}\,e^{-x/L}\ \mathrm{cm^{-3}}$ with $L=50$ nm. Further, $n_i=10^{19}\ \mathrm{cm^{-3}}$, $D^*=10^{-14}\ \mathrm{cm^2/s}$, and the pairs are neutral.

At $x=10$ nm, $S=1+9.9=10.9$, $p/n_i=1.49$ and $h=1.379$. The two driving forces are

$$ha=-\frac{1.379}{50}=-0.0276\ \mathrm{nm^{-1}},\qquad s=\frac{0.99}{10.9}=0.0908\ \mathrm{nm^{-1}}.$$

They have opposite signs, and $s/a=-4.5$ lies well beyond $-h=-1.4$, so the flow is uphill. The prefactor in (3) is

$$10^{-14}\times8.187\times10^{18}\times1.49\times10.9=1.33\times10^6\ \mathrm{cm^{-1}\,s^{-1}}.$$

With $1\ \mathrm{nm^{-1}}=10^7\ \mathrm{cm^{-1}}$, the dopant and hole terms give $+3.7\times10^{11}$ and the interstitial term gives $-12.1\times10^{11}\ \mathrm{cm^{-2}\,s^{-1}}$. The sum is $-8.4\times10^{11}\ \mathrm{cm^{-2}\,s^{-1}}$, the flux quoted at the start. The ratio of the forces, $0.0276/0.0908=0.30$, is the fraction of the free energy released by the interstitial of a pair that is stored by lifting its dopant.

## Where the flow turns, and when it never climbs

The logarithmic slope of $S$ is $g/(1+gx)$. It is largest at the surface, where $S$ is small, and decreases with depth. The flow turns where it equals $h/L$. Without the hole field, $h=1$ and

$$\frac{g}{1+gx}=\frac1L\quad\Rightarrow\quad x=L-\frac1g=50-1=49\ \mathrm{nm}.$$

With the field included the turning depth is 40 nm. For the same profiles, the field therefore shortens the uphill zone by about 9 nm. The pair concentration has its maximum at this depth. Dopant on the shallow side goes up its gradient to the surface, and dopant on the deep side goes down its gradient into the crystal.

The source strength matters strongly. Keep the dopant profile, the depth of 10 nm and the surface value $S=1$ fixed, and vary $g$. Since $S(ha+s)=g+ha(1+gx)$, the flux is proportional to

$$g-0.0276\,(1+10g)=0.724\,g-0.0276,$$

with $g$ in $\mathrm{nm^{-1}}$. This vanishes at $g=0.038\ \mathrm{nm^{-1}}$, which corresponds to $S=4.8$ at the source. A weaker source gives ordinary downhill flow at 10 nm. For $S=10$ at the source, $g=0.09\ \mathrm{nm^{-1}}$ and the expression is 0.038, against 0.689 for $S=100$. A tenfold weaker source thus reduces the uphill flux about eighteenfold, because the opposing term then cancels a larger share of the driving one.

## What the flow leads to

A uniform dopant has no gradient to climb, but (4) gives it a flux $-D^*C\,\partial_xS$, which starts to build one. With closed ends and $S$ held fixed, flow stops when $C\,p\,S$ is uniform. There are two limits:

$$C\ll n_i:\quad C\propto\frac1S;\qquad\qquad C\gg n_i:\quad p\simeq C,\quad C\propto\frac1{\sqrt S}.$$

The built-in field makes the separation weaker at high doping. This is a driven steady state, not equilibrium, because interstitials must keep flowing to maintain $S(x)$.

The intrinsic limit was tested in a kinetic model that follows substitutional dopants and pairs separately, with capture, release and pair diffusion, and does not use (3). Starting from a uniform dopant, it ended with $CS$ uniform to within one part in $10^4$. The dopant ratio between the first and last cells, whose centres lie 0.125 nm from the two ends, was 88.9. This equals the inverse ratio of $S$ there, $99.88/1.124$.

In one second the example does not come near this state. The flux at 10 nm, if it stayed constant, would add $8.4\times10^{11}\ \mathrm{cm^{-2}}$ to the first 10 nm, which initially hold $9.1\times10^{12}\ \mathrm{cm^{-2}}$. That is a gain of 9 %. When the profile is allowed to evolve, with no dopant leaving through the surface, the gain is $8.2\times10^{11}\ \mathrm{cm^{-2}}$, about 3 % less than the constant-flux estimate.

## When local equilibrium fails

Let pairs dissociate at a rate $k_d$, and let $M^{loc}$ be the value given by (1). In a quasi-steady state, diffusion balances reaction:

$$D_P\,\partial_x^2M+k_d(M^{loc}-M)=0\quad\Rightarrow\quad M=M^{loc}+\lambda^2\partial_x^2M,\qquad\lambda=\sqrt{D_P/k_d}.$$

The length $\lambda$ is the typical distance a pair migrates before it dissociates. Two conditions follow. First, $M^{loc}$ must vary slowly over $\lambda$, so that the last term is small. Second, the point must lie several $\lambda$ from the surface. A surface that lets no dopant out requires $\partial_xM=0$, which (1) does not satisfy. The equation repairs this with a term proportional to $e^{-x/\lambda}$.

The kinetic model shows both the success and the failure. Take $C\ll n_i$, the same $S(x)$, the same decay length and $D^*=10^{-14}\ \mathrm{cm^2/s}$, and divide the flux at 20 nm by the surface concentration. Equation (4) gives $-0.385$ nm/s. The kinetic result, averaged over the first 0.05 s, is $-0.385$ nm/s for $\lambda=1$ nm but $-0.235$ nm/s for $\lambda=15$ nm, a magnitude 39 % smaller. The latter average includes a short start-up, because the pairs begin at their local-equilibrium values; the quasi-steady equation alone gives $-0.230$ nm/s. As a control, $S$ was made uniform at its 20 nm value of 20.8 with $\lambda=1$ nm. The flux became $+0.279$ nm/s, downhill. The reversal therefore comes from the gradient of $S$, not from its size.

## The interstitials are carried too

So far $S(x)$ was prescribed, yet every moving pair also transports an interstitial. Let $P=D_IC_I^{eq}$, with $D_I$ the diffusivity of free interstitials, which are taken here to move only in the neutral state. In a quasi-steady state the total interstitial flux, free plus paired, is uniform:

$$P\,\partial_xS+D^*\partial_x\!\left(C\,\frac p{n_i}\,S\right)=\text{const}.$$

Dividing by $P$ and integrating shows that

$$(1+w)\,S\ \text{ is linear in }x,\qquad w=\frac{D^*C\,p}{n_iP}.$$

A prescribed linear $S$ is thus good when $w\ll1$. With $P=5\times10^6\ \mathrm{cm^{-1}\,s^{-1}}$, at 10 nm

$$w=\frac{10^{-14}\times8.187\times10^{18}\times1.49}{5\times10^6}=0.024.$$

Since $w$ grows with $Cp$, the approximation becomes worse at high doping when the dopant is nonuniform. If $w$ is the same everywhere, $S$ remains linear.

## Beside the real case

The parameters lie in the regime of boron in silicon near 1273 K, where boron diffuses mainly with interstitials. The values of $n_i$ and $D^*$ are rough, and those for the pairs and free interstitials are rougher still. The value $S=100$ stands for the strong supersaturation that implantation damage can create for a short time. It is far above the value 1 of an undisturbed crystal.

One assumption that a real device breaks is the constant source. In one second $99P/(100\ \mathrm{nm})$ delivers $5\times10^{13}$ interstitials per $\mathrm{cm^2}$ to the surface, and a damage layer containing fewer cannot last that long. If the source stopped after half a second, the dose gained would be roughly halved, to about $4\times10^{11}\ \mathrm{cm^{-2}}$. The linear profile itself forms quickly: for $D_I=10^{-6}\ \mathrm{cm^2/s}$ the settling time $(100\ \mathrm{nm})^2/D_I$ is $10^{-4}$ s, if no traps slow the interstitials.

A second idealization is the surface, taken as a perfect sink with $S=1$. A real surface removes interstitials at a finite rate, described by a recombination length $\ell$: the linear profile reaches $S=1$ only when extrapolated a distance $\ell$ outside the crystal, so $S=1+g'(x+\ell)$ with $g'=99/(100\ \mathrm{nm}+\ell)$. Then $1/s=1/g'+x+\ell$, and uphill flow at 10 nm needs this length to stay below $1/0.0276=36$ nm, that is $\ell<25$ nm. For $\ell=5$ nm the uphill flux is 24 % smaller and for $\ell=10$ nm 45 % smaller. The example therefore applies only to a surface that absorbs interstitials efficiently, and this limit outweighs the corrections listed next.

The sizes of some other neglected effects were estimated at 10 nm. Changes in flux are relative to its magnitude in the simple model:

- A migration length of 3 nm lowers it by 3.7 %, the bending of $S$ by 1.2 %, and both together by 5.1 %.
- If 2 % of the diffusivity is due to vacancies, with vacancy supersaturation $1/S$ and total $D^*$ unchanged, the flux falls by 2.0 %.
- Degeneracy changes the hole activity by about 2 %, which sets the scale of that error.
- Clusters of two dopants and one interstitial hold about 0.4 % of the dopant, if the second dopant is bound to a pair in a single configuration by an assumed energy of 2 eV. This estimate grows in proportion to the number of equivalent configurations and varies exponentially with the energy. Its effect on the flux was not calculated.

Larger clusters, carbon traps, transport by charged free interstitials, incomplete ionization of the acceptors and stress are not included, and clusters or traps could matter more than the items listed. The screening length is 1.8 nm, small beside the 50 nm decay length, so neutrality is sound at 10 nm if the surface carries no charge. A surface potential pinned 0.2 V from the intrinsic level would still change the flux there by several per cent. Nearer the surface the model is less secure: neutrality is doubtful within a few screening lengths, and local equilibrium within a few migration lengths, which for a length of 3 nm covers most of the first 10 nm. There the model supports the approximate dose that arrives, but not the detailed shape of the pile-up. With a migration length of 3 nm the dose gained in one second is about 9 % smaller than in the simple model. The parameters and main results are in the numerical output that follows.

## Computed results

```
INPUTS (rough, regime of boron in silicon)
temperature: 1273 K
intrinsic carrier density: 1e+19 cm^-3
dopant diffusivity at S=1, p=ni: 1e-14 cm^2/s
surface dopant concentration: 1e+19 cm^-3
dopant decay length: 50 nm
source depth: 100 nm
S at source (S=1 at surface): 100
probe depth: 10 nm
duration: 1 s
pair migration length: 3 nm
pair diffusivity: 1e-06 cm^2/s
free interstitial diffusivity: 1e-06 cm^2/s
interstitial transport product P: 5e+06 cm^-1 s^-1
vacancy-mediated share: 0.02
binding of second dopant to a pair: 2 eV
lattice site density: 5e+22 cm^-3
hole density-of-states mass: 1.1 electron masses
relative permittivity: 12
AT THE PROBE DEPTH
dopant concentration: 8.187e+18 cm^-3
p/ni: 1.49
S: 10.9
field factor h: 1.379
d ln C/dx: -0.02 nm^-1
dopant and hole force d ln(C p)/dx: -0.02758 nm^-1
interstitial force d ln S/dx: 0.09083 nm^-1
flux from dopant and hole terms: 3.667e+11 cm^-2 s^-1
flux from interstitial term: -1.208e+12 cm^-2 s^-1
net flux (negative: to surface): -8.41e+11 cm^-2 s^-1
depth where flow turns: 40 nm
dose gained above probe, frozen: 8.41e+11 cm^-2
dose gained above probe, evolving: 8.168e+11 cm^-2
initial dose above probe: 9.063e+12 cm^-2
KINETIC MODEL, INTRINSIC, 20 nm (flux / surface conc.)
formula: -0.3848 nm/s
kinetic, migration length 1 nm: -0.3853 nm/s
kinetic, migration length 15 nm: -0.2345 nm/s
kinetic, uniform S control: 0.279 nm/s
final first-cell/last-cell dopant ratio: 88.88
NEGLECTED EFFECTS AT THE PROBE DEPTH
flux change, migration length: -3.73 %
flux change, bending of S: -1.23 %
flux change, both together: -5.14 %
flux change, vacancy share: -2.03 %
hole activity change, degeneracy: 2.08 %
screening length: 1.83 nm
pair-to-dopant ratio r: 1.62e-07
dopant share in two-dopant clusters: 0.44 %
interstitial settling time: 0.0001 s
interstitials lost to surface: 4.95e+13 cm^-2
```
